# Why the O2 energy drops out of metal-rich oxygen-vacancy formation energies

## One atom changes its address

Take a crystal of a monoxide MO that touches a piece of its parent metal M. Remove one oxygen atom from inside the crystal, leaving a neutral vacancy. The atom has to go somewhere. With metal at hand, it can take one metal atom and add one unit of MO to the crystal surface:

$$
\text{perfect crystal}+\mathrm M\;\longrightarrow\;\text{crystal with vacancy}+\mathrm{MO}.
$$

The energy of this reaction is the vacancy formation energy under metal-rich conditions. No oxygen molecule stands on either side, so an error in the calculated energy of O$_2$ cannot affect it.

Now remove the metal and put the crystal in oxygen gas. The atom leaves as half a molecule:

$$
\text{perfect crystal}\;\longrightarrow\;\text{crystal with vacancy}+\tfrac12\mathrm O_2 .
$$

Half of any error in the O$_2$ energy now enters the result. The vacancy is the same in both cases; what differs is the destination of the removed atom.

The metal-rich value can also be written with an O$_2$ energy and an oxide formation enthalpy, which hides this simplicity. The cancellation then depends on how the two are combined.

## The general oxide and its two limits

Let the oxide be M$_x$O$_y$, with energy $e_{ox}$ per formula unit. Let $e_M$ be the energy of the metal per atom and $E_2$ the energy of one O$_2$ molecule. A perfect supercell has energy $E_P$; the same cell with one oxygen atom missing has energy $E_D$. The solids are taken at zero temperature, and pressure-volume terms are neglected, so energies and enthalpies are not distinguished. Temperature is added later.

The formation energy of the neutral vacancy is

$$
E_f=E_D-E_P+\mu ,
$$

where $\mu$ is the oxygen chemical potential, the energy of the removed atom in its new place. The sign is positive because the atom still exists after its removal and its energy belongs to the final state.

Three conditions restrict $\mu$. First, the oxide is in equilibrium with its surroundings, so adding one formula unit costs nothing. With $\mu_M$ the chemical potential of the metal atoms,

$$
x\mu_M+y\mu=e_{ox}.
$$

Second, metal must not precipitate, which requires $\mu_M\le e_M$. Third, oxygen must not escape as gas, which requires $\mu\le E_2/2$.

Solving the first condition for $y\mu$ and using the second gives

$$
y\mu=e_{ox}-x\mu_M\ge e_{ox}-xe_M .
$$

The inequality has this direction because $\mu_M$ enters with a minus sign: its largest value gives the smallest $\mu$. Therefore

$$
\frac{e_{ox}-xe_M}{y}\;\le\;\mu\;\le\;\frac{E_2}{2}.
$$

The lower end is reached when metal is present, the upper end when O$_2$ is present. The corresponding formation energies are

$$
E_f^{M}=E_D-E_P+\frac{e_{ox}-xe_M}{y},
\qquad
E_f^{O}=E_D-E_P+\frac{E_2}{2}.
$$

If $E_2$ is varied while all solid energies are held fixed, the derivatives are

$$
\frac{\partial E_f^M}{\partial E_2}=0,\qquad
\frac{\partial E_f^O}{\partial E_2}=\frac12 .
$$

The metal limit is again the energy of a balanced reaction. Before it there are a perfect cell and $x/y$ metal atoms; after it, a defective cell and $1/y$ formula units of oxide. The new oxide contains $y\times(1/y)=1$ oxygen atom, the one removed, and $x\times(1/y)=x/y$ metal atoms, those supplied. The fractions disappear if $y$ distant vacancies are made at once.

## Where the O$_2$ energy seems to enter

Another route to the metal limit starts from the gas. The formation energy of the oxide from metal and O$_2$ is

$$
\Delta H=e_{ox}-xe_M-\frac y2E_2 ,
$$

which is negative for an oxide stable against these two. The metal limit is then written as

$$
\mu=\frac{E_2}{2}+\frac{\Delta H}{y}.
$$

Inserting $\Delta H$ and dividing each term by $y$ gives

$$
\mu=\frac{E_2}{2}+\frac{e_{ox}-xe_M}{y}-\frac{E_2}{2}
=\frac{e_{ox}-xe_M}{y}.
$$

The molecule was used as an intermediate stop: the atom first joined O$_2$, then left it to form oxide. The energy of a stop that is entered and left again does not matter, provided that it has the same value both times.

The width of the allowed range of $\mu$ does contain the molecule:

$$
E_f^O-E_f^M=\frac{E_2}{2}-\frac{e_{ox}-xe_M}{y}=-\frac{\Delta H}{y}.
$$

An O$_2$ error therefore moves the oxygen-rich end and leaves the metal-rich end in place. For conditions a fraction $f$ of the way from the metal end to the oxygen end,

$$
\mu=(1-f)\frac{e_{ox}-xe_M}{y}+f\,\frac{E_2}{2},
$$

and the weight of $E_2$ at fixed $f$ is $f/2$. It grows steadily from zero to one half. This holds only when the conditions are specified by $f$. If they are specified by an oxygen pressure and a temperature, $\mu$ is $E_2/2$ plus a term that does not depend on $E_2$, and the weight is one half at every pressure.

## How large the effect is

The example lies in the regime of a hafnium dioxide film against hafnium, as found in some resistive memories. Here $x=1$ and $y=2$. The solid energies are rough model values, not a calculation of hafnia. All energies are counted from free atoms:

- metal: $e_M=-6.4$ eV per atom;
- oxide: $e_{ox}=-23.2$ eV per formula unit;
- removal of one oxygen atom to a free atom: $E_D-E_P=9.3$ eV.

With this zero of energy, $E_2=-D$, where $D$ is the binding energy of the molecule. It was calculated with unrestricted Kohn-Sham theory in the def2-TZVP basis, as twice the energy of the triplet atom minus that of the triplet molecule at a bond length of 1.21 Å. The PBE functional gives $D=6.24$ eV and the hybrid PBE0 gives 5.39 eV. Both omit zero-point motion and have errors of functional and basis. In the larger def2-QZVP basis they become 6.22 and 5.38 eV, so the second decimal is not converged, and the difference between them falls by about 0.02 eV. Relaxing the bond length for each functional raises $D$ by about 0.01 eV or less. The def2-TZVP values are used below. The measured value without zero-point energy is roughly 5.2 eV.

The difference between the functionals is 0.86 eV per molecule. The solid energies are held fixed when one value of $D$ is replaced by the other. This isolates the molecule; a real change of functional would also change the solids.

The metal limit is

$$
\mu=\frac{-23.2+6.4}{2}=-8.4\ \text{eV},\qquad
E_f^M=9.3-8.4=0.9\ \text{eV},
$$

whichever value of $D$ is used. In the oxygen limit,

$$
E_f^O=9.3-\frac{6.24}{2}=6.18\ \text{eV (PBE)},
$$

$$
E_f^O=9.3-\frac{5.39}{2}=6.61\ \text{eV (PBE0)}.
$$

The difference is 0.43 eV, half the difference in $D$. The more strongly bound molecule gives the lower formation energy because it offers the removed atom a better home.

The oxide formation energy changes as well. It is $-23.2+6.4+6.24=-10.56$ eV with PBE for O$_2$ and $-11.41$ eV with PBE0. Half of this change, with opposite sign, is the change in the distance between the two limits.

### What this does to concentrations

For $n$ non-interacting vacancies on $N$ oxygen sites, the free energy is $nE_f-kT\ln[N!/(n!(N-n)!)]$. By Stirling's formula, its derivative vanishes when

$$
E_f=kT\ln\frac{N-n}{n},
\qquad
\frac nN\simeq e^{-E_f/kT}\quad(n\ll N).
$$

At 700 K, $kT=0.0603$ eV. The metal limit gives a fraction of $3.3\times10^{-7}$, small enough for the dilute formula. In the oxygen limit the zero-temperature energies give $10^{-44.5}$ with PBE and $10^{-47.6}$ with PBE0. The two differ by a factor of about 1200, or about 1070 with the def2-QZVP energies of O$_2$, yet both mean that a film in true equilibrium with oxygen would contain no neutral vacancy at all. The O$_2$ error matters for a number that one wants to compare, such as a reaction energy or the oxygen pressure that belongs to a given vacancy fraction, more than for this verdict.

## How the error comes back

### A measured enthalpy with a calculated molecule

Suppose that the calculated $\Delta H$ is replaced by a measured value $\Delta H_{m}$, while $E_2$ is still calculated. The metal limit becomes

$$
\mu_{mix}=\frac{E_2}{2}+\frac{\Delta H_{m}}{y}.
$$

Subtract the consistent expression, $E_2/2+\Delta H/y$:

$$
\mu_{mix}-\mu=\frac{\Delta H_m-\Delta H}{y}.
$$

The molecule no longer cancels, because the measured enthalpy contains the real O$_2$ and not the calculated one. The derivative with respect to $E_2$ is again one half.

For hafnia, $\Delta H_m$ is roughly $-12$ eV per formula unit. With PBE for O$_2$ the shift is $(-12+10.56)/2=-0.72$ eV, and the metal-limit vacancy energy falls from 0.90 to 0.18 eV. With PBE0 it falls to 0.61 eV. The 0.43 eV difference that belonged to the oxygen limit has reappeared at the metal end. The separate values depend on the rounding of $\Delta H_m$: with $-11.86$ eV (about $-1145$ kJ/mol) in place of $-12$ eV they are 0.25 and 0.67 eV. The values of $\mu_M$ and $E_2^{fit}$ derived below then move by about 0.14 eV and the fitted oxygen limit by 0.07 eV, without changing the conclusions.

The mixed value is also inconsistent with the model's own solids. With PBE it means $\mu_{mix}=0.18-9.3=-9.12$ eV. The equilibrium condition of the oxide then gives

$$
\mu_M=e_{ox}-2\mu_{mix}=-23.2+18.24=-4.96\ \text{eV},
$$

which lies above $e_M=-6.4$ eV. Metal atoms would gain energy by precipitating. The calculation has been placed outside the range in which its oxide is stable.

### A correction that is consistent

Measured data can be used without this conflict by fitting the molecular energy so that the calculated solids reproduce $\Delta H_m$:

$$
E_2^{fit}=\frac2y\left(e_{ox}-xe_M-\Delta H_m\right).
$$

In the example $E_2^{fit}=-23.2+6.4+12=-4.8$ eV. The metal limit remains at 0.9 eV, since it contains no $E_2$. The oxygen limit becomes $9.3-2.4=6.9$ eV.

The fit assigns the whole discrepancy in $\Delta H$ to the molecule. If part of it comes from the metal or the oxide, the fitted energy compensates for that part too and need not be a better energy of O$_2$. The fit leaves the metal limit unchanged, including any error it has.

## Errors that remain in the metal limit

Freedom from the O$_2$ error is not freedom from error. If the metal energy alone is wrong by $\delta e_M$, the metal limit changes by

$$
\delta E_f^M=-\frac xy\,\delta e_M ,
$$

while the oxygen limit does not change. In the example, a metal energy that is too high by 0.3 eV per atom lowers the metal-limit vacancy energy by 0.15 eV. This matters when a functional treats a metal and an insulating oxide with unequal accuracy.

One kind of oxide error does cancel. Let every oxygen atom in the oxide carry the same error $\epsilon$, including those in the defective cell. The defective cell has one such atom fewer than the perfect cell, so $E_D-E_P$ changes by $-\epsilon$. The oxide energy changes by $y\epsilon$, so $e_{ox}/y$ changes by $+\epsilon$. The sum is zero at the metal limit. At the oxygen limit the error is $-\epsilon+\delta E_2/2$, which vanishes if the molecule has the same error per atom. The changed bonding around the vacancy is not covered by this argument, and its error stays in both limits.

## When another phase sets the limit

The argument needs the oxide and the named reservoir to coexist. If another solid intervenes, that solid sets the limit. Consider two solids M$_a$O$_b$ and M$_c$O$_d$ with energies $e_1$ and $e_2$ per formula unit. Their equilibrium conditions are

$$
a\mu_M+b\mu=e_1,\qquad c\mu_M+d\mu=e_2 .
$$

Multiply the second by $a$, the first by $c$, and subtract. The terms in $\mu_M$ cancel, leaving

$$
\mu=\frac{ae_2-ce_1}{ad-bc}.
$$

There is no O$_2$ energy here. What removes it is equilibrium between two solids of different composition; pure metal is one case. The same holds at the oxygen-rich end if a higher oxide intervenes. For MO bounded by M$_3$O$_4$, the formula gives $\mu=e(\mathrm{M_3O_4})-3e(\mathrm{MO})$, and the O$_2$ energy is absent from both ends of the range. It is still needed to decide whether the higher oxide is stable against the gas.

Hafnium shows the other case, since the metal dissolves much oxygen. Take a saturated metal with $s=0.25$ oxygen atoms per metal atom, and let each be bound 0.3 eV more strongly than the pure-metal limit of $-8.4$ eV. Both numbers are rough. Its energy per metal atom is

$$
e_s=-6.4+0.25(-8.4-0.3)=-8.575\ \text{eV},
$$

and equilibrium with the dioxide gives

$$
\mu=\frac{e_{ox}-e_s}{2-s}=\frac{-23.2+8.575}{1.75}=-8.357\ \text{eV}.
$$

The vacancy energy rises by 0.04 eV. This treats the saturated metal as a compound of fixed composition; the mixing entropy of oxygen placed at random on one site per metal atom would raise the figure to about 0.06 eV at 700 K. The rise may look odd, since the dissolved atoms are strongly bound. The reason is that pure metal cannot coexist with the oxide in this case: it takes up oxygen until it is saturated, and the chemical potential at saturation is higher than the pure-metal limit. The O$_2$ energy remains absent.

## Temperature and pressure

In a gas at temperature $T$ and pressure $p$, the oxygen limit is replaced by $\mu=E_2/2+\Delta\mu(T,p)$. For an ideal gas, with zero-point energy counted separately,

$$
\Delta\mu=-\frac{kT}{2}\ln\left[\frac{kT}{p\lambda^3}\,\frac{kT}{2B}\,\frac{3}{1-e^{-\hbar\omega/kT}}\right].
$$

Here $\lambda=h/\sqrt{2\pi mkT}$ for molecular mass $m$, and $B=\hbar^2/2I$ is the rotational constant for moment of inertia $I$. The 2 beside $B$ accounts for the identical nuclei, and the 3 for the triplet spin. The factor $1/2$ in front converts from a molecule to an atom. With the bond length above and a rough vibrational wave number of 1600 cm$^{-1}$, the shift at 700 K and 1 Torr is $-0.93$ eV.

This is about twice the 0.43 eV effect of changing the functional for O$_2$. It lowers the PBE oxygen-limit value from 6.18 to 5.25 eV. The zero-point energy of the molecule adds 0.05 eV per atom. The removed atom also takes its vibrations out of the oxide: three modes of 0.05 eV have a free energy of $-0.03$ eV at 700 K, and losing them adds 0.03 eV.

In the metal limit the gas terms are absent for the same reason as $E_2$. The vibrations of the removed atom cancel too, if they are the same in the newly formed oxide. Other vibrational terms survive, among them these two:

- If twelve modes of the metal neighbours soften by 10 percent, the classical shift is $12\,kT\ln0.9=-0.08$ eV.
- Half a metal atom per vacancy moves from metal to oxide. If its three frequencies rise by a factor $r$, the classical shift is $\frac32kT\ln r$, or 0.06 eV for $r=2$.

Both are estimates with assumed frequency changes.

The formation energy at the metal limit is free of $E_2$, but the oxygen pressure assigned to that limit is not. Equating the solid and gas chemical potentials gives

$$
\Delta\mu(T,p)=\frac{e_{ox}-xe_M}{y}-\frac{E_2}{2}=\frac{\Delta H}{y}.
$$

Since $\Delta\mu$ contains $\frac12kT\ln p$, with $p_0=1$ Torr,

$$
\ln\frac p{p_0}=\frac{2}{kT}\left[\frac{\Delta H}{y}-\Delta\mu(T,p_0)\right].
$$

With PBE for O$_2$ the bracket is $-5.28+0.93=-4.35$ eV, and $p$ is about $10^{-63}$ Torr. With PBE0 it is about $10^{-69}$ Torr. Such pressures are labels for a chemical potential, not gauge readings. Six powers of ten separate the labels, while the vacancy energy is the same.

## Reading the numbers for a real film

The model describes local equilibrium beside a hafnium layer. Real films are often amorphous or polycrystalline, so the removal energy varies from site to site, and each change in it moves $E_f$ by the same amount. The larger break is that oxygen may not move far enough during processing to equilibrate the film with the metal. The metal limit then need not describe the interior. If the interior is in equilibrium with other surroundings in the allowed range of $\mu$, the formation energy lies between 0.9 eV and the oxygen limit, which at zero temperature is between 6 and 7 eV in this model, depending on the O$_2$ energy. A film deposited with too little oxygen can also hold more vacancies than equilibrium with the metal would give, and the two limits do not bound their number. The dissolved oxygen considered above moves the metal limit by a few hundredths of an eV.

Charge is a further condition. A doubly positive vacancy gives two electrons to the Fermi level $E_F$, so its formation energy rises as $2E_F$. If it equals that of the neutral vacancy at a level $\varepsilon$, the difference is $2(E_F-\varepsilon)$. With rough values of 4.4 eV for $E_F$ near the contact and 3.8 eV for $\varepsilon$, both above the valence-band edge, the charged vacancy lies 1.2 eV higher. An error of 0.6 eV in $E_F-\varepsilon$ would remove this margin, and the singly charged vacancy, which is left out here, could also lie below the neutral one. The dominance of the neutral state is therefore uncertain. At fixed $E_F$ the charged vacancy contains the same $\mu$, and the argument about O$_2$ is unchanged.

## What to do

For an oxide against its metal, calculate $\mu$ from the two solids, with the same functional and comparable numerical settings as the supercells. Leave O$_2$ out of the formula. Before using the pure metal, examine whether a suboxide or an oxygen-saturated metal coexists with the oxide instead.

For an oxide in oxygen, state which O$_2$ energy was used, and add the temperature and pressure terms. If a measured oxide enthalpy is used to correct the molecule, use the corrected $E_2$ everywhere and recalculate $\Delta H$ with it.

When results from different sources disagree, compare their metal limits first. If these agree and the oxygen limits differ, the difference equals half the difference in $E_2$, provided that $E_D-E_P$ also agrees, all energies have the same zero, and the same temperature and pressure terms are used. If the metal limits differ, look at the solids, the supercells, or a mixed use of measured and calculated enthalpies.
